# Debugging a numerical check: Cholesky pseudo-orbitals for Laplace-transformed MP2: rank, locality and their limits

```python
"""Pivoted Cholesky factors of MP2 pseudo-densities.

Result under test: for a closed-shell reference with o occupied and v virtual
orbitals in N atomic functions, the pseudo-densities
    P(t) = sum_i C_i exp(+(e_i - mu) t) C_i^T   (occupied)
    Q(t) = sum_a C_a exp(-(e_a - mu) t) C_a^T   (virtual)
have pivoted Cholesky factors L (N x o) and K (N x v). Their columns replace
the atomic functions in Laplace-transformed MP2 without changing the energy,
and they are local when the pseudo-densities are short-ranged and the pivot
blocks are well conditioned.
Model: electrons on a line, Gaussian wells, Gaussian repulsion, atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from types import SimpleNamespace

SPACING, DEPTH, WIDTH = 3.0, 3.0, 0.8
REPULSION, RANGE = 1.0, 1.0
SHELLS = [(0, 2.0), (0, 0.6), (1, 1.5), (1, 0.5)]   # (power of x, exponent)
STEP, MARGIN = 0.1, 8.0


def pivoted_cholesky(matrix, tol):
    """Factor a positive semidefinite matrix; ties go to the lowest index."""
    rest = matrix.copy()
    columns, pivots, values = [], [], []
    while len(pivots) < len(matrix):
        diagonal = np.diag(rest)
        largest = diagonal.max()
        if largest <= tol:
            break
        p = int(np.argmax(diagonal >= largest * (1 - 1e-8)))
        value = rest[p, p]
        column = rest[:, p] / np.sqrt(value)
        rest = rest - np.outer(column, column)
        columns.append(column)
        pivots.append(p)
        values.append(value)
    factor = np.column_stack([np.zeros((len(matrix), 0))] + columns)
    return factor, pivots, values, rest


def solve_chain(wells):
    """Integrals on a grid and restricted Hartree-Fock for a chain of wells."""
    centers = SPACING * (np.arange(wells) - (wells - 1) / 2)
    edge = centers[-1] + MARGIN
    x = np.linspace(-edge, edge, int(round(2 * edge / STEP)) + 1)
    h = x[1] - x[0]
    chi, slope = [], []
    for center in centers:
        for power, a in SHELLS:
            y = x - center
            g = np.exp(-a * y**2)
            f = g if power == 0 else y * g
            df = -2 * a * y * g if power == 0 else (1 - 2 * a * y**2) * g
            norm = np.sqrt(h * np.sum(f * f))
            chi.append(f / norm)
            slope.append(df / norm)
    chi, slope = np.array(chi).T, np.array(slope).T
    n = chi.shape[1]
    potential = -DEPTH * sum(np.exp(-(x - c)**2 / (2 * WIDTH**2))
                             for c in centers)
    overlap = h * chi.T @ chi
    core = h * (0.5 * slope.T @ slope + chi.T @ (potential[:, None] * chi))
    kernel = h * h * REPULSION * np.exp(
        -(x[:, None] - x[None, :])**2 / (2 * RANGE**2))
    pairs = (chi[:, :, None] * chi[:, None, :]).reshape(len(x), n * n)
    eri = (pairs.T @ (kernel @ pairs)).reshape(n, n, n, n)
    coulomb = eri.reshape(n * n, n * n)
    exchange = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    occ = wells
    _, c = eigh(core, overlap)
    density = c[:, :occ] @ c[:, :occ].T
    for _ in range(300):
        d = density.ravel()
        fock = core + (2 * coulomb @ d - exchange @ d).reshape(n, n)
        energy, c = eigh(fock, overlap)
        new = c[:, :occ] @ c[:, :occ].T
        change = np.abs(new - density).max()
        density = 0.3 * density + 0.7 * new
        if change < 1e-11:
            break
    assert change < 1e-9, "Hartree-Fock did not converge"
    assert energy[occ] > energy[occ - 1]
    return SimpleNamespace(x=x, chi=chi, S=overlap, eri=eri, kernel=kernel,
                           e=energy, C=c, o=occ, v=n - occ, n=n,
                           mu=0.5 * (energy[occ - 1] + energy[occ]))


def scaled_orbitals(s, t):
    """Canonical orbitals carrying half of the Laplace exponentials."""
    yo = s.C[:, :s.o] * np.exp(0.5 * t * (s.e[:s.o] - s.mu))
    yv = s.C[:, s.o:] * np.exp(-0.5 * t * (s.e[s.o:] - s.mu))
    return yo, yv


def pseudo_densities(s, t):
    yo, yv = scaled_orbitals(s, t)
    return yo @ yo.T, yv @ yv.T


def transform(eri, a, b):
    g = eri
    for factor in (a, b, a, b):
        g = np.tensordot(g, factor, axes=(0, 0))
    return g


def direct_and_total(g):
    direct = 2 * np.sum(g * g)
    return direct, direct - np.sum(g * g.transpose(0, 3, 2, 1))


def mean_spread(s, factor):
    weight = (s.chi @ factor)**2
    weight = weight / weight.sum(axis=0)
    center = s.x @ weight
    return np.mean(np.sqrt((s.x**2) @ weight - center**2))


def significant_pairs(g, cut):
    m = g.shape[0] * g.shape[1]
    size = np.sqrt(np.maximum(np.diag(g.reshape(m, m)), 0))
    return int(np.sum(size > cut))


T0, TIGHT, CUT = 0.5, 1e-12, 1e-3
chains = {wells: solve_chain(wells) for wells in (5, 10)}
report = {}
for wells, s in chains.items():
    P, Q = pseudo_densities(s, T0)
    yo, yv = scaled_orbitals(s, T0)
    r = SimpleNamespace(canonical=(mean_spread(s, yo), mean_spread(s, yv)))
    factors, spreads, lowest = [], [], []
    r.last, r.left, r.pivots = [], [], []
    for matrix, y, rank in ((P, yo, s.o), (Q, yv, s.v)):
        factor, piv, values, rest = pivoted_cholesky(matrix, TIGHT)
        # The factorization is not told the rank, yet stops there.
        assert factor.shape[1] == rank
        assert np.allclose(factor @ factor.T, matrix, atol=1e-11)
        # Every step removes exactly one nonzero eigenvalue.
        for k in range(rank + 1):
            part = matrix - factor[:, :k] @ factor[:, :k].T
            assert np.sum(np.linalg.eigvalsh(part) > 1e-10) == rank - k
        # Pseudo-orbitals are an orthogonal rotation of scaled orbitals.
        rotation = np.linalg.lstsq(y, factor, rcond=None)[0]
        assert np.allclose(rotation.T @ rotation, np.eye(rank), atol=1e-8)
        # Closed form of each column from earlier pivots.
        for k, p in enumerate(piv):
            B = piv[:k]
            column = matrix[:, p].copy()
            if k:
                column -= matrix[:, B] @ np.linalg.solve(
                    matrix[np.ix_(B, B)], matrix[B, p])
            assert np.allclose(column / np.sqrt(column[p]), factor[:, k],
                               atol=1e-8)
        factors.append(factor)
        spreads.append(mean_spread(s, factor))
        lowest.append(np.linalg.eigvalsh(matrix[np.ix_(piv, piv)])[0])
        r.last.append(min(values))
        r.left.append(np.abs(rest).max())
        r.pivots.append(piv)
    r.cholesky, r.lowest = spreads, lowest
    g_local = transform(s.eri, *factors)
    g_canon = transform(s.eri, yo, yv)
    m = s.o * s.v
    root = np.sqrt(np.maximum(np.diag(g_local.reshape(m, m)), 0))
    assert np.all(np.abs(g_local.reshape(m, m))
                  <= np.outer(root, root) + 1e-10)
    r.pairs = (significant_pairs(g_canon, CUT),
               significant_pairs(g_local, CUT))
    report[wells] = r

small, large = report[5], report[10]
for k in (0, 1):
    assert large.cholesky[k] < 0.5 * large.canonical[k]
    assert large.cholesky[k] < 1.3 * small.cholesky[k]
    assert large.canonical[k] > 1.5 * small.canonical[k]
assert large.pairs[1] < large.pairs[0]
assert large.pairs[1] / small.pairs[1] < large.pairs[0] / small.pairs[0]

# Decay of the inverse pivot block after cutting it to neighbouring wells.
s = chains[10]
P, Q = pseudo_densities(s, T0)
piv = large.pivots[0]
site = np.array(piv) // len(SHELLS)
distance = np.abs(site[:, None] - site[None, :])
block = P[np.ix_(piv, piv)]
banded = np.where(distance <= 1, block, 0.0)
lam = np.linalg.eigvalsh(banded)
assert lam[0] > 0
decay = (lam[-1] - lam[0]) / (lam[-1] + lam[0])
inverse = np.linalg.inv(banded)
assert np.all(np.abs(inverse) <= decay**distance / lam[0] * (1 + 1e-9) + 1e-13)
tail = np.linalg.norm(block - banded, 2)
shift = np.linalg.norm(np.linalg.inv(block) - inverse, 2)
assert shift <= tail / (lam[0] * np.linalg.eigvalsh(block)[0]) + 1e-12

# Canonical MP2 from orbitals on the grid, without the AO integral tensor.
phi = s.chi @ s.C
rho = (phi[:, :s.o, None] * phi[:, None, s.o:]).reshape(len(s.x), -1)
g = (rho.T @ s.kernel @ rho).reshape(s.o, s.v, s.o, s.v)
eo, ev = s.e[:s.o], s.e[s.o:]
gap4 = (ev[None, :, None, None] + ev[None, None, None, :]
        - eo[:, None, None, None] - eo[None, None, :, None])
numerator = g * (2 * g - g.transpose(0, 3, 2, 1))
E_canonical = -np.sum(numerator / gap4)

# Integrand: canonical sum, full AO contraction, Cholesky pseudo-orbitals.
integrands = []
for t in (0.1, T0, 1.0):
    P, Q = pseudo_densities(s, t)
    reference = np.sum(numerator * np.exp(-gap4 * t))
    dressed = transform(s.eri, P, Q)
    ao = np.sum(dressed * (2 * s.eri - s.eri.transpose(0, 3, 2, 1)))
    L = pivoted_cholesky(P, TIGHT)[0]
    K = pivoted_cholesky(Q, TIGHT)[0]
    chol = direct_and_total(transform(s.eri, L, K))[1]
    assert np.isclose(ao, reference, rtol=1e-8, atol=0)
    assert np.isclose(chol, reference, rtol=1e-8, atol=0)
    integrands.append((t, reference, ao, chol))

# Laplace quadrature: Gauss-Legendre nodes mapped to the half line.
POINTS = 16
u, wu = np.polynomial.legendre.leggauss(POINTS)
scale = 1 / np.sqrt(gap4.min() * gap4.max())
times = scale * (1 + u) / (1 - u)
weights = wu * 2 * scale / (1 - u)**2
laplace = sum(w * np.exp(-gap4 * t) for w, t in zip(weights, times))
eta = np.abs(gap4 * laplace - 1).max()
assert eta < 1e-4
bound = eta * np.sum(np.abs(numerator) / gap4)

results = {}
for tol in (TIGHT, 1e-4, 1e-2):
    total, directs, counts = 0.0, [], []
    for t, w in zip(times, weights):
        P, Q = pseudo_densities(s, t)
        pair = []
        for matrix in (P, Q):
            factor, _, _, rest = pivoted_cholesky(matrix, tol)
            k = factor.shape[1]
            error = np.linalg.norm(matrix - factor @ factor.T, 2)
            assert error <= np.trace(rest) + 1e-11
            assert np.trace(rest) <= (s.n - k) * tol + 1e-11
            assert k >= np.sum(np.linalg.eigvalsh(matrix) > s.n * tol + 1e-11)
            pair.append(factor)
        direct, value = direct_and_total(transform(s.eri, *pair))
        total -= w * value
        directs.append(direct)
        counts.append((pair[0].shape[1], pair[1].shape[1]))
    results[tol] = (total, np.array(directs), counts)
E_cholesky = results[TIGHT][0]
assert abs(E_cholesky - E_canonical) <= bound + 1e-9
for tol in (1e-4, 1e-2):
    assert np.all(results[tol][1] <= results[TIGHT][1] + 1e-11)
tight_counts = results[TIGHT][2]
assert tight_counts[0] == (s.o, s.v)
assert tight_counts[-1][1] < s.v


def lattice_spread(sites, strong, weak):
    """Mean spread of Cholesky columns of a half-filled hopping chain."""
    bonds = np.where(np.arange(sites - 1) % 2 == 0, strong, weak)
    _, c = np.linalg.eigh(-np.diag(bonds, 1) - np.diag(bonds, -1))
    occupied = c[:, :sites // 2]
    factor = pivoted_cholesky(occupied @ occupied.T, 1e-10)[0]
    assert factor.shape[1] == sites // 2
    weight = factor**2 / np.sum(factor**2, axis=0)
    place = np.arange(sites)
    center = place @ weight
    return np.mean(np.sqrt(np.maximum(place**2 @ weight - center**2, 0)))


gapped = [lattice_spread(m, 1.2, 0.8) for m in (100, 400)]
gapless = [lattice_spread(m, 1.0, 1.0) for m in (100, 400)]
assert gapped[1] < 1.1 * gapped[0]
assert gapless[1] > 1.5 * gapless[0]

print(f"Well spacing, depth, width: {SPACING} bohr, {DEPTH} Eh, {WIDTH} bohr")
print(f"Repulsion strength, range: {REPULSION} Eh, {RANGE} bohr")
print("Functions per well (power, exponent in bohr^-2):", SHELLS)
print(f"10 wells: N, o, v = {s.n}, {s.o}, {s.v}")
print(f"HOMO, LUMO, gap (Eh): {eo[-1]:.5f} {ev[0]:.5f} {ev[0]-eo[-1]:.5f}")
print(f"Highest virtual energy (Eh): {ev[-1]:.4f}")
print(f"Smallest, largest Delta (Eh): {gap4.min():.4f} {gap4.max():.4f}")
print(f"Reference time t (1/Eh): {T0}; tight threshold: {TIGHT:.0e}")
for k, name in enumerate(("occupied", "virtual")):
    print(f"{name}: Cholesky count {len(large.pivots[k])}, smallest pivot "
          f"{large.last[k]:.3e}, remainder {large.left[k]:.1e}")
print("Occupied pivots, well numbers from 0:", site.tolist())
for wells, r in report.items():
    for k, name in enumerate(("occupied", "virtual")):
        print(f"{wells} wells, {name} mean spread (bohr): canonical "
              f"{r.canonical[k]:.3f}, Cholesky {r.cholesky[k]:.3f}")
    print(f"{wells} wells, lowest pivot-block eigenvalue occ, virt: "
          f"{r.lowest[0]:.4f} {r.lowest[1]:.3e}")
    print(f"{wells} wells, pairs with sqrt(ia|ia) > {CUT} Eh^1/2: "
          f"canonical {r.pairs[0]}, Cholesky {r.pairs[1]}")
print(f"Banded block: lambda1 {lam[0]:.4f}, lambda2 {lam[-1]:.4f}, "
      f"q {decay:.4f}")
print(f"Dropped tail norm {tail:.2e}, change of inverse {shift:.2e}")
for t, ref, ao, chol in integrands:
    print(f"e(t) at t={t} (Eh^2): canonical {ref:.9f}, AO {ao:.9f}, "
          f"Cholesky {chol:.9f}")
print(f"Tensor elements: AO {s.n**4}, Cholesky {s.o**2*s.v**2}, "
      f"ratio {s.n**4/(s.o**2*s.v**2):.2f}")
print(f"Quadrature points {POINTS}, eta {eta:.2e}, bound {bound:.2e} Eh")
print(f"MP2 energy, canonical (Eh): {E_canonical:.9f}")
print(f"MP2 energy, Cholesky (Eh): {E_cholesky:.9f}")
print(f"Difference (Eh): {E_cholesky-E_canonical:.2e}")
for index in (0, 7, 11, 15):
    print(f"t={times[index]:.4f} 1/Eh: (occ, virt) counts at thresholds "
          f"1e-12, 1e-4, 1e-2: {tight_counts[index]} "
          f"{results[1e-4][2][index]} {results[1e-2][2][index]}")
for tol in (1e-4, 1e-2):
    print(f"Threshold {tol:.0e}: energy error (Eh) "
          f"{results[tol][0]-E_cholesky:.3e}")
print(f"Gapped lattice (hops 1.2, 0.8), spread at 100, 400 sites (sites): "
      f"{gapped[0]:.3f} {gapped[1]:.3f}")
print(f"Gapless lattice (hops 1, 1), spread at 100, 400 sites (sites): "
      f"{gapless[0]:.3f} {gapless[1]:.3f}")
print("PASS")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 231, in <module>
    assert eta < 1e-4
           ^^^^^^^^^^
AssertionError
```

Likely cause: The Laplace quadrature was too inaccurate: its time scale, set by the geometric mean of the smallest and largest energy denominators, was too short for the smallest ones, whose slowly decaying exponentials 16 points could not integrate to the required relative error of 1e-4. The scale is now the inverse of the smallest denominator and the number of points rises from 16 to 24, while the tested quantity and its tolerance stay the same. The printed sample times are respaced to match; the price is half as many again factorizations and integral transformations.

The change:

```diff
@@ -221,13 +221,14 @@
     integrands.append((t, reference, ao, chol))
 
-# Laplace quadrature: Gauss-Legendre nodes mapped to the half line.
-POINTS = 16
+# Laplace quadrature: Gauss-Legendre nodes mapped to the half line. The time
+# scale follows the slowest exponential, which is the hardest to integrate.
+POINTS = 24
 u, wu = np.polynomial.legendre.leggauss(POINTS)
-scale = 1 / np.sqrt(gap4.min() * gap4.max())
+scale = 1 / gap4.min()
 times = scale * (1 + u) / (1 - u)
 weights = wu * 2 * scale / (1 - u)**2
 laplace = sum(w * np.exp(-gap4 * t) for w, t in zip(weights, times))
 eta = np.abs(gap4 * laplace - 1).max()
-assert eta < 1e-4
+assert eta < 1e-4, f"quadrature error {eta}"
 bound = eta * np.sum(np.abs(numerator) / gap4)
 
@@ -310,5 +311,5 @@
 print(f"MP2 energy, Cholesky (Eh): {E_cholesky:.9f}")
 print(f"Difference (Eh): {E_cholesky-E_canonical:.2e}")
-for index in (0, 7, 11, 15):
+for index in (0, 11, 15, 19, 23):
     print(f"t={times[index]:.4f} 1/Eh: (occ, virt) counts at thresholds "
           f"1e-12, 1e-4, 1e-2: {tight_counts[index]} "
```

Output now:

```
Well spacing, depth, width: 3.0 bohr, 3.0 Eh, 0.8 bohr
Repulsion strength, range: 1.0 Eh, 1.0 bohr
Functions per well (power, exponent in bohr^-2): [(0, 2.0), (0, 0.6), (1, 1.5), (1, 0.5)]
10 wells: N, o, v = 40, 10, 30
HOMO, LUMO, gap (Eh): -1.00412 0.39599 1.40011
Highest virtual energy (Eh): 8.1117
Smallest, largest Delta (Eh): 2.8002 18.7297
Reference time t (1/Eh): 0.5; tight threshold: 1e-12
occupied: Cholesky count 10, smallest pivot 4.299e-01, remainder 1.1e-16
virtual: Cholesky count 30, smallest pivot 2.519e-01, remainder 1.0e-15
Occupied pivots, well numbers from 0: [0, 9, 4, 6, 2, 7, 3, 5, 1, 8]
5 wells, occupied mean spread (bohr): canonical 4.223, Cholesky 0.633
5 wells, virtual mean spread (bohr): canonical 4.485, Cholesky 1.147
5 wells, lowest pivot-block eigenvalue occ, virt: 0.4098 2.220e-01
5 wells, pairs with sqrt(ia|ia) > 0.001 Eh^1/2: canonical 75, Cholesky 67
10 wells, occupied mean spread (bohr): canonical 8.446, Cholesky 0.637
10 wells, virtual mean spread (bohr): canonical 8.716, Cholesky 1.159
10 wells, lowest pivot-block eigenvalue occ, virt: 0.4027 2.196e-01
10 wells, pairs with sqrt(ia|ia) > 0.001 Eh^1/2: canonical 299, Cholesky 167
Banded block: lambda1 0.3958, lambda2 0.4704, q 0.0862
Dropped tail norm 1.01e-02, change of inverse 5.09e-02
e(t) at t=0.1 (Eh^2): canonical 0.254908279, AO 0.254908279, Cholesky 0.254908279
e(t) at t=0.5 (Eh^2): canonical 0.046089765, AO 0.046089765, Cholesky 0.046089765
e(t) at t=1.0 (Eh^2): canonical 0.006555962, AO 0.006555962, Cholesky 0.006555962
Tensor elements: AO 2560000, Cholesky 90000, ratio 28.44
Quadrature points 24, eta 2.41e-08, bound 2.33e-09 Eh
MP2 energy, canonical (Eh): -0.092279919
MP2 energy, Cholesky (Eh): -0.092279919
Difference (Eh): -3.16e-10
t=0.0009 1/Eh: (occ, virt) counts at thresholds 1e-12, 1e-4, 1e-2: (10, 30) (10, 30) (10, 30)
t=0.3141 1/Eh: (occ, virt) counts at thresholds 1e-12, 1e-4, 1e-2: (10, 30) (10, 30) (10, 30)
t=0.9043 1/Eh: (occ, virt) counts at thresholds 1e-12, 1e-4, 1e-2: (10, 30) (10, 30) (10, 30)
t=3.6109 1/Eh: (occ, virt) counts at thresholds 1e-12, 1e-4, 1e-2: (10, 30) (10, 12) (10, 7)
t=148.0455 1/Eh: (occ, virt) counts at thresholds 1e-12, 1e-4, 1e-2: (0, 0) (0, 0) (0, 0)
Threshold 1e-04: energy error (Eh) 5.693e-09
Threshold 1e-02: energy error (Eh) 4.560e-05
Gapped lattice (hops 1.2, 0.8), spread at 100, 400 sites (sites): 1.006 1.020
Gapless lattice (hops 1, 1), spread at 100, 400 sites (sites): 3.870 7.716
PASS
```
